# The D1 direct-implicit particle-in-cell field equation and its numerical susceptibility: a numerical check

```python
"""Direct-implicit particle-in-cell field equation for the D1 scheme.

Result under test: with the D1 particle push
    x_new = x + dt*v_new,  v_new = v + dt*abar_new,
    abar_new = (abar_old + a_future)/2,
Gauss's law at the future time is, to first order in the displacement
caused by the future field E,
    div[(1 + chi) E] = rho_pred/eps0,   chi = (omega_p*dt)**2/2.
rho_pred : charge density at positions predicted without the future field
omega_p  : plasma frequency;  dt : time step;  W = omega_p*dt
z        : amplitude factor of a cold plasma oscillation per time step
Normalised tests use eps0 = 1, electron charge/mass = -1, mean density = 1,
and a periodic length 2*pi, so that omega_p = 1 and dt = W.
"""
import numpy as np
from scipy import constants as sc
from scipy.optimize import root

# ---------- example inputs (SI inside the program) ----------
density = 1.0e16            # m^-3
temperature_eV = 3.0
rf_frequency = 13.56e6      # Hz
pressure_mTorr = 20.0
gas_temperature = 300.0     # K
gap = 25.0e-3               # m
sheath_total = 5.0e-3       # m, both sheaths together
cell = 0.5e-3               # m
dt = 0.5e-9                 # s
ion_mass = 40.0 * sc.atomic_mass
wavelength = 10.0e-3        # m
imbalance = 0.01            # predicted charge density / (e * density)
sheath_field = 2.0e4        # V/m
sheath_ion_density = 1.0e15  # m^-3
cross_section = 1.0e-19     # m^2, rough electron-neutral value
weak_magnetic_field = 5.0e-5  # T, rough terrestrial value

e, me, eps0 = sc.e, sc.m_e, sc.epsilon_0
omega_p = np.sqrt(density * e**2 / (eps0 * me))
W = omega_p * dt
chi_example = W**2 / 2

grid_size = 128
grid = 2 * np.pi * np.arange(grid_size) / grid_size


def solve_field(D, chi):
    """Periodic zero-mean E with d[(1+chi)E]/dx = dD/dx."""
    weight = 1 / (1 + chi)
    constant = -np.mean(D * weight) / np.mean(weight)
    return (D + constant) * weight


# ---------- nonlinear implicit particles against the field equation ----------
mass_ratio = 4.0            # light test ions make their response visible
mode = np.arange(1, 13)
n_electron = 1 + 0.4 * np.cos(grid)


def evaluate_series(coefficients, x):
    a, b = np.split(coefficients, 2)
    phase = np.outer(x, mode)
    return np.cos(phase) @ a + np.sin(phase) @ b


def compare_fields(strength):
    """Relative errors of the field equation with chi and with 2*chi."""
    extra = strength * (np.cos(grid + 0.7) + 0.5 * np.cos(2 * grid))
    n_ion = n_electron + extra

    def moved(coefficients, charge_over_mass):
        x = grid.copy()
        for _ in range(25):
            x = grid + 0.5 * W**2 * charge_over_mass * evaluate_series(
                coefficients, x)
        return x

    def gauss_residual(coefficients):
        a, b = np.split(coefficients, 2)
        pe = np.outer(mode, moved(coefficients, -1.0))
        pi = np.outer(mode, moved(coefficients, 1 / mass_ratio))
        rho_cos = 2 * (np.cos(pi) @ n_ion - np.cos(pe) @ n_electron) / grid_size
        rho_sin = 2 * (np.sin(pi) @ n_ion - np.sin(pe) @ n_electron) / grid_size
        return np.concatenate([-mode * a - rho_sin, mode * b - rho_cos])

    solution = root(gauss_residual, np.zeros(2 * mode.size), tol=1e-13)
    assert np.max(np.abs(gauss_residual(solution.x))) < 1e-10
    exact = evaluate_series(solution.x, grid)
    D = strength * (np.sin(grid + 0.7) + 0.25 * np.sin(2 * grid))
    chi = 0.5 * W**2 * (n_electron + n_ion / mass_ratio)
    scale = np.max(np.abs(exact))
    return [np.max(np.abs(solve_field(D, factor * chi) - exact)) / scale
            for factor in (1.0, 2.0)]


error_large, _ = compare_fields(0.02)
error_small, error_doubled = compare_fields(0.01)
# The absolute error is second order, hence the relative error is first order.
error_ratio = 2 * error_large / error_small
assert 3.7 < error_ratio < 4.3
assert error_small < 0.05 and error_doubled > 0.2


# ---------- particle simulations of a cold plasma oscillation ----------
def particle_field(x, chi_per_density):
    k = np.arange(1, 9)
    density_modes = np.mean(np.exp(-1j * np.outer(k, x)), axis=1)
    phase = np.exp(1j * np.outer(grid, k))
    n = 1 + 2 * np.real(phase @ density_modes)
    D = 2 * np.real(phase @ (-density_modes / (1j * k)))
    E = solve_field(D, chi_per_density * n)
    E_modes = np.exp(-1j * np.outer(k, grid)) @ E / grid_size
    return 2 * np.real(np.exp(1j * np.outer(x, k)) @ E_modes)


def simulate(steps, amplitude, implicit):
    start = 2 * np.pi * np.arange(64) / 64
    x = start + amplitude * np.sin(start)
    v, abar = np.zeros(64), np.zeros(64)
    history = [2 * np.mean((x - start) * np.sin(start))]
    for _ in range(steps):
        if implicit:
            predicted = x + W * v + 0.5 * W**2 * abar
            abar = 0.5 * (abar - particle_field(predicted, 0.5 * W**2))
        else:
            abar = -particle_field(x, 0.0)
        v = v + W * abar
        x = x + W * v
        history.append(2 * np.mean((x - start) * np.sin(start)))
    return np.array(history)


def d1_roots(w):
    return np.roots([2 + w**2, -5.0, 4.0, -1.0])


h = simulate(10, 1e-6, True)
rows = np.array([[h[i], h[i - 1], h[i - 2]] for i in range(2, 10)])
row_scale = np.linalg.norm(rows, axis=1)
recurrence = np.linalg.lstsq(rows / row_scale[:, None], h[3:] / row_scale,
                             rcond=None)[0]
measured = np.sort_complex(np.roots(np.r_[1.0, -recurrence]))
predicted_roots = np.sort_complex(d1_roots(W))
root_difference = np.max(np.abs(measured - predicted_roots))
assert root_difference < 1e-4

h_explicit = simulate(6, 1e-9, False)
explicit_measured = h_explicit[-1] / h_explicit[-2]
explicit_roots = np.roots([1.0, W**2 - 2, 1.0])
explicit_root = explicit_roots[np.argmax(np.abs(explicit_roots))].real
assert W > 2 and abs(explicit_measured / explicit_root - 1) < 1e-3

# ---------- stability and small-step behaviour ----------
scan = np.logspace(-1, 3, 400)
largest_modulus = max(np.max(np.abs(d1_roots(w))) for w in scan)
assert largest_modulus < 1
small_W = 0.02
slow = d1_roots(small_W)
slow = slow[np.argmax(slow.imag)]
frequency_coefficient = (1 - np.angle(slow) / small_W) / small_W**2
damping_coefficient = -np.log(abs(slow)) / small_W**4
assert abs(frequency_coefficient / (11 / 24) - 1) < 0.02
assert abs(damping_coefficient / 0.5 - 1) < 0.02

# ---------- response of the acceleration filter at the radio frequency ----------
theta = 2 * np.pi * rf_frequency * dt
filtered = 0j
for n_step in range(100):
    filtered = 0.5 * (filtered + np.exp(-1j * theta * (n_step + 1)))
response = filtered / np.exp(-1j * theta * 99)
z_rf = np.exp(-1j * theta)
assert abs(response - z_rf**2 / (2 * z_rf - 1)) < 1e-10
filter_loss = 1 - abs(response)
assert abs(filter_loss / theta**2 - 1) < 0.05

# ---------- series resonance from the field of a displaced electron slab ----------
cells = 25000
position = (np.arange(cells) + 0.5) * gap / cells


def bulk_field(shift):
    """Field at mid-gap divided by e*density/eps0, grounded electrodes."""
    inside = ((position > sheath_total / 2 + shift)
              & (position < gap - sheath_total / 2 + shift))
    charge = 1.0 - inside
    field = (np.cumsum(charge) - 0.5 * charge) * gap / cells
    return (field - np.mean(field))[cells // 2]


shift = 0.25e-3
restoring = (bulk_field(shift) - bulk_field(-shift)) / (2 * shift)
assert abs(restoring / (sheath_total / gap) - 1) < 0.01
W_series = W * np.sqrt(sheath_total / gap)
series_step = np.max(np.abs(d1_roots(W_series)))
series_period = series_step ** (2 * np.pi / W_series)

# ---------- worked field in the plasma bulk ----------
k = 2 * np.pi / wavelength
field_unscreened = e * density * imbalance / (eps0 * k)
field_implicit = field_unscreened / (1 + chi_example)
displacement = e * field_implicit * dt**2 / (2 * me)
new_phase = grid - k * displacement * np.sin(grid)
remaining = -2 * np.mean((1 - imbalance * np.cos(grid)) * np.cos(new_phase))
field_gauss = e * density * remaining / (eps0 * k)
assert abs(field_gauss / field_implicit - 1) < 0.01
bulk_parameter = chi_example * remaining
assert abs(bulk_parameter / (k * displacement) - 1) < 0.01

# ---------- sizes of neglected effects ----------
thermal_speed = np.sqrt(temperature_eV * e / me)
debye = thermal_speed / omega_p
sheath_displacement = e * sheath_field * dt**2 / (2 * me)
sheath_parameter = sheath_ion_density * e**2 * dt**2 / (2 * eps0 * me)
gas_density = pressure_mTorr * 1e-3 * sc.torr / (sc.k * gas_temperature)
mean_speed = np.sqrt(8 / np.pi) * thermal_speed
collision_step = gas_density * cross_section * mean_speed * dt

print(f"electron density = {density*1e-6:.2e} cm^-3")
print(f"electron temperature = {temperature_eV:.1f} eV")
print(f"radio frequency = {rf_frequency*1e-6:.2f} MHz")
print(f"gas pressure = {pressure_mTorr:.0f} mTorr at {gas_temperature:.0f} K")
print(f"gap = {gap*1e3:.1f} mm, both sheaths = {sheath_total*1e3:.1f} mm")
print(f"cell width = {cell*1e3:.2f} mm")
print(f"ion mass = {ion_mass/sc.atomic_mass:.0f} u")
print(f"time step = {dt*1e9:.3f} ns")
print(f"plasma frequency = {omega_p:.4e} rad/s")
print(f"explicit step limit = {2/omega_p*1e9:.4f} ns")
print(f"W = omega_p*dt = {W:.4f} (no unit)")
print(f"susceptibility chi = {chi_example:.4f} (no unit)")
print(f"steps per radio-frequency period = {1/(rf_frequency*dt):.1f}")
print(f"same at omega_p*dt = 0.2: {omega_p/(0.2*rf_frequency):.0f} steps")
print(f"test ion/electron mass ratio = {mass_ratio:.1f}")
print(f"field error, first harmonic 0.02 = {100*error_large:.3f} %")
print(f"field error, first harmonic 0.01 = {100*error_small:.3f} %")
print(f"twice the relative error ratio on halving = {error_ratio:.3f}")
print(f"field error with doubled chi = {100*error_doubled:.1f} %")
for number, (m, p) in enumerate(zip(measured, predicted_roots), 1):
    print(f"root {number}: particles {m:.5f}, cubic {p:.5f}")
print(f"largest D1 modulus per step = {max(abs(predicted_roots)):.4f}")
print(f"largest root difference = {root_difference:.1e}")
print(f"explicit factor: particles {explicit_measured:.4f}")
print(f"explicit factor: formula {explicit_root:.4f}")
print(f"largest modulus, W from 0.1 to 1000 = {largest_modulus:.6f}")
print(f"frequency coefficient at W=0.02 = {frequency_coefficient:.4f}")
print(f"damping coefficient at W=0.02 = {damping_coefficient:.4f}")
print(f"radio-frequency phase per step = {theta:.5f} rad")
print(f"filter amplitude loss there = {100*filter_loss:.4f} %")
print(f"charge wavelength = {wavelength*1e3:.1f} mm")
print(f"predicted charge imbalance = {100*imbalance:.3f} %")
print(f"unscreened field amplitude = {field_unscreened/100:.3f} V/cm")
print(f"implicit field amplitude = {field_implicit/100:.3f} V/cm")
print(f"field from moved particles = {field_gauss/100:.3f} V/cm")
print(f"electron displacement amplitude = {displacement*1e6:.3f} um")
print(f"remaining charge imbalance = {100*remaining:.4f} %")
print(f"bulk linearisation parameter = {bulk_parameter:.5f}")
print(f"sheath field = {sheath_field/100:.0f} V/cm")
print(f"sheath electron displacement = {sheath_displacement*1e3:.3f} mm")
print(f"sheath ion density = {sheath_ion_density*1e-6:.1e} cm^-3")
print(f"sheath linearisation parameter = {sheath_parameter:.3f}")
print(f"Debye length = {debye*1e3:.4f} mm")
print(f"thermal travel per step = {thermal_speed*dt*1e3:.4f} mm")
print(f"thermal travel / cell = {thermal_speed*dt/cell:.3f}")
print(f"k * thermal travel = {k*thermal_speed*dt:.3f}, k*cell = {k*cell:.3f}")
print(f"rough collision cross section = {cross_section*1e4:.1e} cm^2")
print(f"collisions per electron per step = {collision_step:.4f}")
print(f"ion susceptibility = {chi_example*me/ion_mass:.2e}")
print(f"gyration angle at {weak_magnetic_field*1e6:.0f} uT = "
      f"{e*weak_magnetic_field*dt/me:.5f} rad")
print(f"vacuum wavelength = {sc.c/rf_frequency:.2f} m")
print(f"collisionless skin depth = {sc.c/omega_p*1e3:.2f} mm")
print(f"slab restoring factor from Poisson = {restoring:.4f}")
print(f"series resonance phase per step = {W_series:.4f} rad")
print(f"series amplitude kept per step = {series_step:.4f}")
print(f"series amplitude kept per true period = {series_period:.4f}")
print("all assertions hold")
```

Running it gives:

```
electron density = 1.00e+10 cm^-3
electron temperature = 3.0 eV
radio frequency = 13.56 MHz
gas pressure = 20 mTorr at 300 K
gap = 25.0 mm, both sheaths = 5.0 mm
cell width = 0.50 mm
ion mass = 40 u
time step = 0.500 ns
plasma frequency = 5.6415e+09 rad/s
explicit step limit = 0.3545 ns
W = omega_p*dt = 2.8207 (no unit)
susceptibility chi = 3.9783 (no unit)
steps per radio-frequency period = 147.5
same at omega_p*dt = 0.2: 2080 steps
test ion/electron mass ratio = 4.0
field error, first harmonic 0.02 = 0.141 %
field error, first harmonic 0.01 = 0.071 %
twice the relative error ratio on halving = 4.005
field error with doubled chi = 45.8 %
root 1: particles 0.10366-0.57434j, cubic 0.10366-0.57434j
root 2: particles 0.10366+0.57434j, cubic 0.10366+0.57434j
root 3: particles 0.29487+0.00000j, cubic 0.29487+0.00000j
largest D1 modulus per step = 0.5836
largest root difference = 2.3e-09
explicit factor: particles -5.7836
explicit factor: formula -5.7836
largest modulus, W from 0.1 to 1000 = 0.999952
frequency coefficient at W=0.02 = 0.4579
damping coefficient at W=0.02 = 0.4992
radio-frequency phase per step = 0.04260 rad
filter amplitude loss there = 0.1810 %
charge wavelength = 10.0 mm
predicted charge imbalance = 1.000 %
unscreened field amplitude = 28.799 V/cm
implicit field amplitude = 5.785 V/cm
field from moved particles = 5.785 V/cm
electron displacement amplitude = 12.718 um
remaining charge imbalance = 0.2009 %
bulk linearisation parameter = 0.00799
sheath field = 200 V/cm
sheath electron displacement = 0.440 mm
sheath ion density = 1.0e+09 cm^-3
sheath linearisation parameter = 0.398
Debye length = 0.1288 mm
thermal travel per step = 0.3632 mm
thermal travel / cell = 0.726
k * thermal travel = 0.228, k*cell = 0.314
rough collision cross section = 1.0e-15 cm^2
collisions per electron per step = 0.0373
ion susceptibility = 5.46e-05
gyration angle at 50 uT = 0.00440 rad
vacuum wavelength = 22.11 m
collisionless skin depth = 53.14 mm
slab restoring factor from Poisson = 0.2000
series resonance phase per step = 1.2615 rad
series amplitude kept per step = 0.8529
series amplitude kept per true period = 0.4526
all assertions hold
```
